# The Lorenz number of a nondegenerate band with power-law scattering: test program

```python
"""
Result under test: for a nondegenerate parabolic band in three dimensions with
relaxation time tau ~ E**r, the electronic Lorenz number is
    L = kappa_e/(sigma*T) = (r + 5/2) * (kB/e)**2,
kappa_e being the heat conductivity at zero electric current.
Symbols: E energy from the band edge, x = E/(kB T), eta = mu/(kB T),
a = r + 5/2, S thermopower. Reduced units: kB = e = hbar = T = 1.
"""
import numpy as np
from scipy import constants as const
from scipy.optimize import brentq
from scipy.special import ndtr

# ---------- currents summed over k-space, straight from the definition ----------


def k_space_transport(masses, r, eta, axis=0, points=90):
    """Return L at zero current, S, and heat flow/(sigma T) at zero
    electrochemical gradient."""
    u = ((np.arange(points) + 0.5) / points - 0.5) * 14.0
    k = np.meshgrid(*[np.sqrt(2 * m) * u for m in masses], indexing="ij")

    def band(shift):
        return sum((ki + (shift if i == axis else 0.0)) ** 2 / (2 * m)
                   for i, (ki, m) in enumerate(zip(k, masses)))

    def occupation(energy, temperature):
        return np.exp((eta - energy) / temperature)

    energy = band(0.0)
    step = 1e-3
    velocity = (band(step) - band(-step)) / (2 * step)
    h = 1e-4
    df_dT = (occupation(energy, 1 + h) - occupation(energy, 1 - h)) / (2 * h)
    df_dE = (occupation(energy + h, 1) - occupation(energy - h, 1)) / (2 * h)
    mobility_weight = velocity ** 2 * energy ** r
    j_grad = -np.sum(mobility_weight * df_dT)
    q_grad = -np.sum(mobility_weight * df_dT * (energy - eta))
    j_force = -np.sum(mobility_weight * df_dE)
    q_force = -np.sum(mobility_weight * df_dE * (energy - eta))
    force = -j_grad / j_force            # force that stops the current
    lorenz = -(q_grad + force * q_force) / j_force
    return lorenz, -force, -q_grad / j_force


silicon_masses = (0.19, 0.19, 0.92)
k_results = {}
for r in (-0.5, 0.0, 0.5, 1.5):
    for axis in (0, 2):
        eta_test = -3.0
        lor, seebeck, zero_field = k_space_transport(
            silicon_masses, r, eta_test, axis)
        a = r + 2.5
        assert abs(lor - a) < 2e-3 * a
        assert abs(seebeck + (a - eta_test)) < 2e-3 * (a - eta_test)
        expected = a + (a - eta_test) ** 2
        assert abs(zero_field - expected) < 2e-3 * expected
    k_results[r] = lor
# two-dimensional band: the exponent rule becomes r + 2
lorenz_2d = k_space_transport((0.3, 0.5), 0.0, -3.0, points=400)[0]
assert abs(lorenz_2d - 2.0) < 2e-3

# number of states below E grows as E**1.5, so the density of states as E**0.5
u = ((np.arange(90) + 0.5) / 90 - 0.5) * 14.0
radius2 = u[:, None, None] ** 2 + u[None, :, None] ** 2 + u[None, None, :] ** 2
count_ratio = np.sum(radius2 < 16) / np.sum(radius2 < 4)
assert abs(count_ratio / 4 ** 1.5 - 1) < 0.02

# ---------- energy integrals for any spectral conductivity ----------
Y = (np.arange(100000) + 0.5) * (13.0 / 100000)
X = Y ** 2                                # energy grid, dense near the edge


def fermi_window(x, eta):
    return 0.25 / np.cosh((x - eta) / 2) ** 2


def energy_moments(spectral, eta=None):
    """Mean and variance of x; eta=None means Boltzmann statistics."""
    window = np.exp(-X) if eta is None else fermi_window(X, eta)
    weight = spectral * window * Y
    mean = np.sum(weight * X) / np.sum(weight)
    return mean, np.sum(weight * (X - mean) ** 2) / np.sum(weight)


# first degeneracy correction and metallic limit
for r in (-0.5, 0.0, 1.5):
    a = r + 2.5
    eta_test = -7.0
    var = energy_moments(X ** (a - 1), eta_test)[1]
    slope = (var / a - 1) / np.exp(eta_test)
    assert abs(slope - (3 - a) * 2 ** (1 - a) / 4) < 1e-3
metal_limit = energy_moments(X, 60.0)[1]
assert abs(metal_limit - np.pi ** 2 / 3) < 0.02   # finite eta leaves O(1/eta^2)

# a rigid shift of the transport edge moves the mean, not the variance
edge = 3.0
mean_shift, var_shift = energy_moments(np.clip(X - edge, 0, None))
assert abs(mean_shift - (2.0 + edge)) < 1e-3 and abs(var_shift - 2.0) < 1e-3


def hole_term(sigma_ratio, gap, a):
    """Two-band addition to L; sigma_ratio = sigma_p/sigma_n, gap in kB T."""
    return sigma_ratio / (1 + sigma_ratio) ** 2 * (gap + 2 * a) ** 2


# two-band case on one energy axis, against the closed form
gap_test, eta_test = 24.0, -12.5
axis_x = np.arange(-75.0, 50.0, 1e-3)
window = fermi_window(axis_x, eta_test)
w_n = np.clip(axis_x, 0, None) * window
w_p = 0.4 * np.clip(-gap_test - axis_x, 0, None) * window
w_all = w_n + w_p
mean = np.sum(w_all * axis_x) / np.sum(w_all)
var_two = np.sum(w_all * (axis_x - mean) ** 2) / np.sum(w_all)
closed = 2.0 + hole_term(np.sum(w_p) / np.sum(w_n), gap_test, 2.0)
assert abs(var_two / closed - 1) < 1e-3

# ---------- worked example: n-type silicon film, rough typical inputs ----------
kB, e, hbar, h, m0 = const.k, const.e, const.hbar, const.h, const.m_e
T = 300.0
density_cm3, mobility, lattice_mobility = 1e16, 1200.0, 1400.0
thickness_nm, kappa_lattice = 1000.0, 100.0
m_t, m_l, valleys = 0.19, 0.92, 6
r_ac = -0.5
a_ac = r_ac + 2.5
unit = (kB / e) ** 2
kT_eV = kB * T / e


def band_density(mass, temperature):
    """Effective density of states in cm^-3."""
    return 2 * (2 * np.pi * mass * m0 * kB * temperature / h ** 2) ** 1.5 * 1e-6


m_dos = valleys ** (2 / 3) * (m_l * m_t ** 2) ** (1 / 3)
m_cond = 3 / (1 / m_l + 2 / m_t)
Nc = band_density(m_dos, T)
eta = np.log(density_cm3 / Nc)
sigma = density_cm3 * e * mobility              # S/cm
L_main = a_ac * unit
kappa_e = L_main * sigma * 100 * T              # W/(m K)
S_main = -(kB / e) * (a_ac - eta)
tau = mobility * 1e-4 * m_cond * m0 / e
# mean drift time is tau0 * <x**(r+1.5)> / <x**1.5> with Boltzmann weight
tau0 = tau * np.sum(X ** 1.5 * np.exp(-X) * Y) / np.sum(X * np.exp(-X) * Y)
free_path_nm = np.sqrt(2 * kB * T / (m_cond * m0)) * tau0 * 1e9
wavelength_nm = h / np.sqrt(2 * np.pi * m_t * m0 * kB * T) * 1e9

# ionized impurities: rate x**0.5 + b*x**-1.5, b set by the loss of mobility


def mobility_ratio(b):
    return np.sum(X ** 3 / (X ** 2 + b) * np.exp(-X) * Y) / np.sum(
        X * np.exp(-X) * Y)


b_imp = brentq(lambda b: mobility_ratio(b) - mobility / lattice_mobility, 0, 50)
L_imp = energy_moments(X ** 3 / (X ** 2 + b_imp))[1]

# intervalley phonons: absorption and emission added to the acoustic rate
phonon_eV, coupling = 0.060, 2.0
x0 = phonon_eV / kT_eV
rate = np.sqrt(X) + coupling / np.expm1(x0) * (
    np.sqrt(X + x0) + np.exp(x0) * np.sqrt(np.clip(X - x0, 0, None)))
L_inter = energy_moments(X ** 1.5 / rate)[1]

# nonparabolic band E(1+alpha E); the acoustic rate follows the state density
alpha = 0.5
L_nonpar = energy_moments(
    X * (1 + alpha * kT_eV * X) / (1 + 2 * alpha * kT_eV * X) ** 2)[1]

# degeneracy at the film's density and at heavy doping


def filling(eta_value):
    occupation = 1 / (1 + np.exp(X - eta_value))
    return 2 / np.sqrt(np.pi) * np.sum(
        np.sqrt(X) * occupation * 2 * Y) * (Y[1] - Y[0])


def lorenz_at_density(n_cm3):
    eta_n = brentq(lambda q: filling(q) - n_cm3 / Nc, -20, 20)
    return eta_n, energy_moments(X, eta_n)[1]


L_deg = lorenz_at_density(density_cm3)[1]
eta_heavy, L_heavy = lorenz_at_density(1e19)

# holes at room temperature and in hot use
m_hole, hole_mobility = 1.1, 450.0
hole_add = {}
for temp, gap_eV in ((300.0, 1.12), (500.0, 1.07)):
    gap = gap_eV * e / (kB * temp)
    ni2 = band_density(m_dos, temp) * band_density(m_hole, temp) * np.exp(-gap)
    ratio = ni2 / density_cm3 ** 2 * hole_mobility / mobility
    hole_add[temp] = hole_term(ratio, gap, a_ac)

# amorphous oxide of the In-Ga-Zn-O kind, rough mass and mobility
m_oxide, mobility_oxide = 0.34, 10.0
tau_oxide = mobility_oxide * 1e-4 * m_oxide * m0 / e
barrier_eV, spread_eV = 0.05, 0.02
L_barrier = energy_moments(
    X ** 1.5 * ndtr((X * kT_eV - barrier_eV) / spread_eV))[1]

print("Lorenz numbers 'in k2' are in units of (kB/e)^2")
print(f"kB/e = {kB / e * 1e6:.3f} uV/K")
print(f"(kB/e)^2 = {unit * 1e8:.4f} e-8 W Ohm/K^2")
for r, value in k_results.items():
    print(f"r = {r:+.1f}: k-space sum {value:.4f} k2, formula {r + 2.5:.1f} k2,"
          f" L = {(r + 2.5) * unit * 1e8:.3f} e-8 W Ohm/K^2")
print(f"two-dimensional band, r = 0: k-space sum {lorenz_2d:.4f} k2")
print(f"metallic limit pi^2/3 = {np.pi ** 2 / 3:.4f} k2"
      f" = {np.pi ** 2 / 3 * unit * 1e8:.3f} e-8 W Ohm/K^2")
print("-- silicon film, inputs (rough) --")
print(f"temperature {T:.0f} K, kB T = {kT_eV * 1e3:.2f} meV")
print(f"electron density {density_cm3:.1e} cm^-3")
print(f"mobility {mobility:.0f}, lattice-limited {lattice_mobility:.0f} cm2/Vs")
print(f"thickness {thickness_nm:.0f} nm")
print(f"lattice heat conductivity {kappa_lattice:.0f} W/(m K)")
print(f"masses: transverse {m_t}, longitudinal {m_l} m0, valleys {valleys}")
print("-- silicon film, results --")
print(f"density-of-states mass {m_dos:.3f} m0, conductivity mass {m_cond:.3f} m0")
print(f"effective density of states {Nc:.3e} cm^-3")
print(f"eta = {eta:.3f}")
print(f"L = {L_main * 1e8:.3f} e-8 W Ohm/K^2 ({a_ac:.1f} k2)")
print(f"sigma = {sigma:.3f} S/cm")
print(f"kappa_e = {kappa_e * 1e3:.3f} mW/(m K)")
print(f"kappa_e / lattice part = {kappa_e / kappa_lattice:.2e}")
print(f"thermopower S = {S_main * 1e6:.1f} uV/K (no phonon drag)")
print(f"heat ratio at zero electrochemical gradient = {a_ac + (a_ac - eta) ** 2:.1f} k2")
print("-- neglected effects --")
print(f"impurity strength b = {b_imp:.3f}; L with impurities {L_imp:.3f} k2")
print(f"intervalley phonon {phonon_eV * 1e3:.0f} meV, coupling {coupling:.1f}:"
      f" L = {L_inter:.3f} k2")
print(f"nonparabolicity {alpha:.1f} per eV: L = {L_nonpar:.3f} k2")
print(f"degeneracy, film density: L = {L_deg:.5f} k2")
print(f"degeneracy, 1e19 cm^-3: eta = {eta_heavy:.3f}, L = {L_heavy:.3f} k2")
print(f"hole inputs: mass {m_hole} m0, mobility {hole_mobility:.0f} cm2/Vs,"
      " gap 1.12 eV (300 K), 1.07 eV (500 K)")
print(f"holes add {hole_add[300.0]:.1e} k2 at 300 K")
print(f"holes add {hole_add[500.0]:.3f} k2 at 500 K")
print(f"mean scattering time {tau * 1e15:.1f} fs")
print(f"mean free path {free_path_nm:.1f} nm")
print(f"thermal wavelength (transverse mass) {wavelength_nm:.1f} nm")
print(f"(hbar/tau)/(kB T) = {hbar / tau / (kB * T):.3f}")
print("-- amorphous oxide, In-Ga-Zn-O kind (rough) --")
print(f"mass {m_oxide} m0, mobility {mobility_oxide:.0f} cm2/Vs")
print(f"formal scattering time {tau_oxide * 1e15:.2f} fs")
print(f"(hbar/tau)/(kB T) = {hbar / tau_oxide / (kB * T):.1f}")
print(f"barrier model, mean {barrier_eV * 1e3:.0f} meV, spread"
      f" {spread_eV * 1e3:.0f} meV: L = {L_barrier:.3f} k2 (2.5 without)")
print("done: every assertion held")
```

Output:

```
Lorenz numbers 'in k2' are in units of (kB/e)^2
kB/e = 86.173 uV/K
(kB/e)^2 = 0.7426 e-8 W Ohm/K^2
r = -0.5: k-space sum 2.0000 k2, formula 2.0 k2, L = 1.485 e-8 W Ohm/K^2
r = +0.0: k-space sum 2.5000 k2, formula 2.5 k2, L = 1.856 e-8 W Ohm/K^2
r = +0.5: k-space sum 3.0000 k2, formula 3.0 k2, L = 2.228 e-8 W Ohm/K^2
r = +1.5: k-space sum 4.0000 k2, formula 4.0 k2, L = 2.970 e-8 W Ohm/K^2
two-dimensional band, r = 0: k-space sum 2.0000 k2
metallic limit pi^2/3 = 3.2899 k2 = 2.443 e-8 W Ohm/K^2
-- silicon film, inputs (rough) --
temperature 300 K, kB T = 25.85 meV
electron density 1.0e+16 cm^-3
mobility 1200, lattice-limited 1400 cm2/Vs
thickness 1000 nm
lattice heat conductivity 100 W/(m K)
masses: transverse 0.19, longitudinal 0.92 m0, valleys 6
-- silicon film, results --
density-of-states mass 1.061 m0, conductivity mass 0.258 m0
effective density of states 2.744e+19 cm^-3
eta = -7.917
L = 1.485 e-8 W Ohm/K^2 (2.0 k2)
sigma = 1.923 S/cm
kappa_e = 0.857 mW/(m K)
kappa_e / lattice part = 8.57e-06
thermopower S = -854.6 uV/K (no phonon drag)
heat ratio at zero electrochemical gradient = 100.3 k2
-- neglected effects --
impurity strength b = 0.189; L with impurities 1.973 k2
intervalley phonon 60 meV, coupling 2.0: L = 1.397 k2
nonparabolicity 0.5 per eV: L = 1.869 k2
degeneracy, film density: L = 2.00009 k2
degeneracy, 1e19 cm^-3: eta = -0.881, L = 2.087 k2
hole inputs: mass 1.1 m0, mobility 450 cm2/Vs, gap 1.12 eV (300 K), 1.07 eV (500 K)
holes add 1.0e-09 k2 at 300 K
holes add 0.188 k2 at 500 K
mean scattering time 176.2 fs
mean free path 44.0 nm
thermal wavelength (transverse mass) 9.9 nm
(hbar/tau)/(kB T) = 0.144
-- amorphous oxide, In-Ga-Zn-O kind (rough) --
mass 0.34 m0, mobility 10 cm2/Vs
formal scattering time 1.93 fs
(hbar/tau)/(kB T) = 13.2
barrier model, mean 50 meV, spread 20 meV: L = 2.319 k2 (2.5 without)
done: every assertion held
```
